**First Joyce-Dixon correction for a parabolic band**

The program tests η = ln u + u/√8 + (3/16 − √3/9)u² + O(u³), where η = (E_F − E_c)/kT, u = n/N_c and N_c is the effective density of states. It asserts that a direct k-space integral over six ellipsoidal valleys agrees with N_c times the density series. High-precision Fermi integrals at small density confirm the inversion coefficients, including 1/√8 and −0.00495. Numerical inversion shows that the corrected level is 0.05 kT too high at u = 3.33. For the example layer, with u = 1.149, the corrected Fermi level is 14.09 meV above the band edge, against 13.93 meV from the integral and 3.59 meV from the Boltzmann formula. A numerical derivative is also compared with the corrected Einstein relation. The remaining output sizes effects outside the ideal model, among them a nonparabolic shift of −2.4 meV; the interaction and disorder figures are estimates of scale.

## Verification by program

```python
"""Result under test: for a parabolic band in three dimensions,
    eta = ln(u) + u/sqrt(8) + (3/16 - sqrt(3)/9) u^2 + O(u^3),
eta = (E_F - E_c)/kT, u = n/Nc, z = exp(eta),
Nc = 2 g_v (m_d kT / (2 pi hbar^2))^(3/2), g_v = number of valleys,
m_d = geometric mean of the three principal masses of one valley.
The exact side is the Fermi integral, evaluated and inverted numerically.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, zeta

kB, hbar, q_e = const.k, const.hbar, const.e
m_e, eps0 = const.m_e, const.epsilon_0
meV = 1e-3 * q_e
nodes, weights = np.polynomial.legendre.leggauss(240)


def effective_density(mass, temperature, valleys=1):
    return 2 * valleys * (mass * kB * temperature
                          / (2 * np.pi * hbar**2))**1.5


def density_ratio(eta, nonparab=0.0):
    """n/Nc by quadrature with x = t^2; nonparab = alpha*kT,
    for the dispersion E(1 + alpha E) = hbar^2 k^2 / (2m)."""
    top = np.sqrt(60 + max(eta, 0.0))
    t = 0.5 * top * (nodes + 1)
    x = t**2
    states = x * np.sqrt(1 + nonparab * x) * (1 + 2 * nonparab * x)
    return 4 / np.sqrt(np.pi) * 0.5 * top * np.sum(
        weights * states * expit(eta - x))


def solve_eta(u, nonparab=0.0):
    return brentq(lambda e: density_ratio(e, nonparab) - u,
                  -20, 30, xtol=1e-13, rtol=1e-13)


def corrected_eta(u):
    return np.log(u) + u / np.sqrt(8)


# Density of six ellipsoidal valleys by direct integration over k
T = 300.0
kT = kB * T
m_long, m_trans, eta_test = 0.9 * m_e, 0.2 * m_e, -1.0
kz_max = np.sqrt(2 * m_long * 45 * kT) / hbar
kp_max = np.sqrt(2 * m_trans * 45 * kT) / hbar
half_nodes = 0.5 * (nodes + 1)
kz, kp = kz_max * half_nodes[:, None], kp_max * half_nodes[None, :]
energy = hbar**2 * (kz**2 / m_long + kp**2 / m_trans) / 2
integrand = 2 * np.pi * kp * expit(eta_test - energy / kT)
integral = 2 * kz_max * kp_max / 4 * (weights @ integrand @ weights)
n_direct = 6 * 2 * integral / (2 * np.pi)**3
m_dos = (m_long * m_trans**2)**(1 / 3)
series = sum((-1)**(j + 1) * np.exp(j * eta_test) / j**1.5
             for j in range(1, 80))
n_series = effective_density(m_dos, T, 6) * series
assert abs(n_direct / n_series - 1) < 1e-8
assert abs(density_ratio(eta_test) / series - 1) < 1e-10

# Inversion coefficients from high-precision Fermi integrals
mp.mp.dps = 30
z = mp.mpf("0.001")
u_small = 4 / mp.sqrt(mp.pi) * mp.quad(
    lambda t: t**2 / (1 + mp.exp(t**2) / z), [0, 1, 2, 4, 6, 9, 12])
a = 1 / mp.sqrt(8)
b = mp.mpf(1) / 4 - 1 / mp.sqrt(27)
c2 = mp.mpf(3) / 16 - mp.sqrt(3) / 9
a_num = (z - u_small) / u_small**2
b_num = (z - u_small - a * u_small**2) / u_small**3
c1_num = (mp.log(z) - mp.log(u_small)) / u_small
c2_num = (mp.log(z) - mp.log(u_small) - a * u_small) / u_small**2
assert abs(a_num - a) < 1e-4
assert abs(b_num - b) < 1e-4
assert abs(c1_num - a) < 1e-5
assert abs(c2_num - c2) < 1e-6

# Edge of convergence of the density series and range of usefulness
u_edge = (1 - 2**-0.5) * zeta(1.5)
assert abs(density_ratio(0.0) - u_edge) < 1e-10
u_limit = brentq(lambda u: corrected_eta(u) - solve_eta(u) - 0.05, 0.5, 8)

print(f"1/sqrt(8) = {float(a):.6f}")
print(f"Numerical first coefficient at z=0.001 = {float(c1_num):.6f}")
print(f"Coefficient b of u^3 in z(u) = {float(b):.6f}")
print(f"Second coefficient 3/16-sqrt(3)/9 = {float(c2):.6f}")
print(f"Numerical second coefficient = {float(c2_num):.6f}")
print(f"u at eta=0, edge of density series = {u_edge:.4f}")
print(f"u where corrected eta is 0.05 too high = {u_limit:.2f}")
print("u; eta inverted; ln u; ln u+u/sqrt(8) (dimensionless)")
for u in (0.1, 0.5, 1.0, 2.0, 4.0, 8.0):
    exact, first = solve_eta(u), corrected_eta(u)
    assert abs(first - exact) < 0.15 * abs(np.log(u) - exact)
    print(f"{u:4.1f}; {exact:8.4f}; {np.log(u):8.4f}; {first:8.4f}")


def einstein_factor(u):
    """e D/(mu kT) = u d(eta)/du, by a central difference."""
    h = 1e-4
    return (solve_eta(u * (1 + h)) - solve_eta(u * (1 - h))) / (2 * h)


assert abs(einstein_factor(0.1) - (1 + 0.1 / np.sqrt(8))) < 2e-4

# Worked layer: rough typical values in the regime of a GaAs channel
mass_ratio, n_cm3, eps_r = 0.067, 5e17, 12.9
mass, n, eps = mass_ratio * m_e, n_cm3 * 1e6, eps_r * eps0
Nc = effective_density(mass, T)
u = n / Nc
eta = solve_eta(u)
residual = eta - corrected_eta(u)
assert abs(residual - float(c2) * u**2) < 3e-4 * u**3
ratio = einstein_factor(u)
assert abs(ratio - 1 - u / np.sqrt(8)) < 0.012 * u**2
print(f"Layer: mass = {mass_ratio} m_e, T = {T:.0f} K")
print(f"Electron density = {n_cm3:.2e} cm^-3")
print(f"Nc = {Nc * 1e-6:.4e} cm^-3")
print(f"u = n/Nc = {u:.4f}")
print(f"kT = {kT / meV:.3f} meV")
print(f"Boltzmann E_F-E_c = {kT * np.log(u) / meV:.3f} meV")
print(f"First correction = {kT * u / np.sqrt(8) / meV:.3f} meV")
print(f"Corrected E_F-E_c = {kT * corrected_eta(u) / meV:.3f} meV")
print(f"Inverted integral E_F-E_c = {kT * eta / meV:.3f} meV")
print(f"Inverted minus corrected = {kT * residual / meV:.3f} meV")
print(f"eD/(mu kT), numerical = {ratio:.4f}")
print(f"eD/(mu kT), 1+u/sqrt(8) = {1 + u / np.sqrt(8):.4f}")

# Nonparabolicity and upper valleys
alpha_eV = 0.6
nonparab = alpha_eV * kT / q_e
enhancement = density_ratio(-18.0, 0.001) / density_ratio(-18.0)
assert abs(enhancement - 1 - 15 / 4 * 0.001) < 1e-5
shift_np = kT * (solve_eta(u, nonparab) - eta) / meV
gap_L_eV, mass_L_ratio = 0.29, 0.56
Nc_L = effective_density(mass_L_ratio * m_e, T)
fraction_L = Nc_L * density_ratio(eta - gap_L_eV * q_e / kT) / n
print(f"Nonparabolicity = {alpha_eV} /eV; shift = {shift_np:.3f} meV")
print(f"L offset = {gap_L_eV} eV; total L DOS mass = {mass_L_ratio} m_e")
print(f"L-valley electrons / Gamma electrons = {fraction_L:.2e}")

# Finite thickness and surface depletion
thickness_nm, barrier_V = 200.0, 0.7
level = (np.pi * hbar / (thickness_nm * 1e-9))**2 / (2 * mass) / meV
depletion = np.sqrt(2 * eps * barrier_V / (q_e * n)) * 1e9
print(f"Thickness = {thickness_nm:.0f} nm; lowest level = {level:.3f} meV")
print(f"Surface barrier = {barrier_V} V; depletion = {depletion:.1f} nm")

# Interaction scales: linear screening and bare exchange at k=0
coulomb = q_e**2 / (4 * np.pi * eps)
kappa = np.sqrt(q_e**2 * n / (eps * kT * ratio))
screen_shift = coulomb * kappa / 2
r_small = 1e-5 / kappa
cloud = coulomb * (-np.expm1(-kappa * r_small)) / r_small / 2
assert abs(cloud / screen_shift - 1) < 1e-4
k_thermal = np.sqrt(2 * mass * kT) / hbar
occupied_k = k_thermal * quad(lambda t: expit(eta - t**2), 0, 8)[0]
exchange = 2 * coulomb / np.pi * occupied_k
print(f"Relative permittivity = {eps_r}")
print(f"Screening length = {1e9 / kappa:.2f} nm")
print(f"Screening shift scale = {-screen_shift / meV:.2f} meV")
print(f"Bare exchange shift at k=0 = {-exchange / meV:.2f} meV")

# Random screened donors, treated classically (an overestimate)
variance = 2 * np.pi * n * coulomb**2 / kappa
radial = quad(lambda s: 4 * np.pi * np.exp(-2 * s), 0, 30)[0]
assert abs(n * coulomb**2 * radial / kappa / variance - 1) < 1e-8
sigma = np.sqrt(variance)
gv, gw = np.polynomial.hermite_e.hermegauss(24)
gw = gw / gw.sum()


def disordered_ratio(level_eta):
    return sum(w * density_ratio(level_eta - v * sigma / kT)
               for v, w in zip(gv, gw))


eta_dis = brentq(lambda e: disordered_ratio(e) - u, -10, 10)
wavelength = 2 * np.pi * hbar / np.sqrt(2 * np.pi * mass * kT)
bohr = 4 * np.pi * eps * hbar**2 / (mass * q_e**2)
print(f"Donor potential rms, classical = {sigma / meV:.2f} meV")
print(f"Classical disorder shift = {kT * (eta_dis - eta) / meV:.2f} meV")
print(f"Thermal wavelength = {wavelength * 1e9:.2f} nm")
print(f"Donor Bohr radius = {bohr * 1e9:.2f} nm")
print(f"Mott parameter n^(1/3) a_B = {n**(1 / 3) * bohr:.3f}")

# Temperature of use and carrier heating by a modest field
T_hot = 350.0
eta_hot = solve_eta(n / effective_density(mass, T_hot))
print(f"E_F-E_c at {T_hot:.0f} K = {kB * T_hot * eta_hot / meV:.3f} meV")
field_MV_cm, mobility_cm2, relaxation_ps = 0.001, 3000.0, 1.0
power = q_e * mobility_cm2 * 1e-4 * (field_MV_cm * 1e8)**2
heating = 2 * power * relaxation_ps * 1e-12 / (3 * kB)
print(f"Field = {field_MV_cm} MV/cm; mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"Energy relaxation time = {relaxation_ps:.1f} ps")
print(f"Carrier heating estimate = {heating:.1f} K")
print("PASS")
```

Running it gives:

```
1/sqrt(8) = 0.353553
Numerical first coefficient at z=0.001 = 0.353548
Coefficient b of u^3 in z(u) = 0.057550
Second coefficient 3/16-sqrt(3)/9 = -0.004950
Numerical second coefficient = -0.004950
u at eta=0, edge of density series = 0.7651
u where corrected eta is 0.05 too high = 3.33
u; eta inverted; ln u; ln u+u/sqrt(8) (dimensionless)
 0.1;  -2.2673;  -2.3026;  -2.2672
 0.5;  -0.5176;  -0.6931;  -0.5164
 1.0;   0.3487;   0.0000;   0.3536
 2.0;   1.3816;   0.6931;   1.4003
 4.0;   2.7298;   1.3863;   2.8005
 8.0;   4.6519;   2.0794;   4.9079
Layer: mass = 0.067 m_e, T = 300 K
Electron density = 5.00e+17 cm^-3
Nc = 4.3520e+17 cm^-3
u = n/Nc = 1.1489
kT = 25.852 meV
Boltzmann E_F-E_c = 3.589 meV
First correction = 10.501 meV
Corrected E_F-E_c = 14.090 meV
Inverted integral E_F-E_c = 13.926 meV
Inverted minus corrected = -0.163 meV
eD/(mu kT), numerical = 1.3938
eD/(mu kT), 1+u/sqrt(8) = 1.4062
Nonparabolicity = 0.6 /eV; shift = -2.416 meV
L offset = 0.29 eV; total L DOS mass = 0.56 m_e
L-valley electrons / Gamma electrons = 4.84e-04
Thickness = 200 nm; lowest level = 0.140 meV
Surface barrier = 0.7 V; depletion = 44.7 nm
Relative permittivity = 12.9
Screening length = 7.17 nm
Screening shift scale = -7.79 meV
Bare exchange shift at k=0 = -11.07 meV
Donor potential rms, classical = 16.75 meV
Classical disorder shift = -2.78 meV
Thermal wavelength = 16.63 nm
Donor Bohr radius = 10.19 nm
Mott parameter n^(1/3) a_B = 0.809
E_F-E_c at 350 K = 6.814 meV
Field = 0.001 MV/cm; mobility = 3000 cm2/Vs
Energy relaxation time = 1.0 ps
Carrier heating estimate = 23.2 K
PASS
```
